Can slow adiabatic plate driving make ferroelectric writing lossless?

**Question**

I am designing the plate driver for a ferroelectric memory array. For an ordinary capacitor charged through a resistance R, a voltage step wastes energy of order CV², but a slow ramp wastes very little, and an energy-recovering supply takes back what was stored. A ferroelectric cell is also a capacitor. If I ramp the plate slowly enough and my supply recovers energy perfectly, can I write the cell with as little loss as I like? If not, where does the energy go, when everything I control changes slowly?

**Answer**

No, as long as the hysteresis loop keeps its width when you slow down. The slow ramp removes the loss in the resistance, but the loop itself has a cost that does not contain the time.

**Energy balance**

Let Vs be the source voltage, V the voltage across the ferroelectric and i = dQ/dt the current, so that Vs = V + iR. Split the charge into a linear part and a switchable part:

Q = CV + q, with −Qr ≤ q ≤ Qr.

Here Qr = Pr·A is the remanent charge, for area A and remanent polarization Pr. The net work of the source over a closed cycle, with returned energy counted as negative, is

W = ∮ Vs dQ = ∮ V dQ + ∫ i²R dt.

The cell ends in the state in which it began, so all of W has become heat. Perfect recovery is already included, because W is a net amount.

Now take a square, rate-independent loop: q rises only at V = +Vc and falls only at V = −Vc, where Vc = Ec·d for coercive field Ec and thickness d. The linear part gives ∮ CV dV = 0, since CV²/2 returns to its initial value. The switchable part gives

∮ V dq = (+Vc)(+2Qr) + (−Vc)(−2Qr) = 4QrVc.

Both products are positive, because the change of charge has the same sign as the voltage at which it occurs. Per volume this is 4PrEc. A cycle contains two reversals. By symmetry each costs 2QrVc, and since the two remanent states are mirror images with equal free energy, that too is all heat. Rewriting a bit that already has the wanted value costs no loop loss in this model.

**What slowness does remove**

Let the source be a triangular wave between −Vm and +Vm with period T, so its ramp rate is s = 4Vm/T. Define the lag u = Vs − V and τ = RC. For a purely linear capacitor C dV/dt = u/R, so on the upward ramp

du/dt = s − u/τ.

The previous downward ramp left u = −u0, with u0 = sτ, provided T/2 is many τ. Hence u = u0(1 − 2e^(−t/τ)), and

∫ u² dt = u0²(T/2 − 4τ + 2τ) = u0²(T/2 − 2τ).

Dividing by R, using u0²/R = C²s²R, and doubling for the two ramps gives

W(linear) = 2C²s²R(T/2 − 2τ) ≈ 16C²Vm²R/T.

This vanishes as 1/T. It is the result your argument relies on, and it still applies to a linear wiring capacitance charged through its own series resistance.

In the ferroelectric, V stops at Vc when switching starts. The lag then grows at the full rate, du/dt = s, from u0 to some u1, until the charge 2Qr has passed:

2Qr = ∫ (u/R) dt = (u1² − u0²)/(2sR), so u1² = u0² + 4QrRs.

The resistor loss during this interval is

∫ (u²/R) du/s = (u1³ − u0³)/(3sR).

Afterwards V is free again and the lag relaxes as u = u0 + D e^(−t/τ), with D = u1 − u0. Over the remaining time t′ this contributes

∫ u² dt = u0²t′ + 2u0Dτ + D²τ/2.

Switching lasts D/s. Adding the three intervals, the resistor loss per half cycle is

W(half) = [u0²(T/2 − D/s − 2τ) + (u1³ − u0³)/(3s) + 2u0Dτ + D²τ/2]/R.

This requires switching to finish several τ before the peak, hence Vc + u1 < Vm. For slow ramps u0² is negligible beside 4QrRs, and the cubic term dominates. Two half cycles then give, to leading order,

W(resistor) ≈ 2(4QrRs)^(3/2)/(3sR) = (16/3) Qr^(3/2) (Rs)^(1/2).

So for this square loop under a triangular voltage, even the removable loss falls only as T^(−1/2), more slowly than in a linear capacitor. The exponent belongs to the waveform: a source that holds the current constant at (2CVm + 2Qr)/(T/2) loses 16R(CVm + Qr)²/T in the resistor, about 0.11 fJ at T = 1 µs for the cell below, while the loop still costs 4QrVc. If the sides of the loop have a finite slope, a slow enough ramp gives i = s dQ/dV, and the resistor loss R∫i² dt = Rs∫(dQ/dV)² dV on each ramp again falls as 1/T.

**Numbers for one cell**

Take rough typical values for a Hf0.5Zr0.5O2 film: d = 10 nm, Pr = 20 µC/cm², Ec = 1 MV/cm and relative permittivity 30. Choose A = 0.1 µm², R = 10 kΩ and Vm = 2.5 V. Then Qr = 20 fC, Vc = 1 V, C = 2.66 fF and τ = 27 ps. The floor is

4QrVc = 4 × 20 fC × 1 V = 80 fJ per cycle, or 80 J/cm³.

At T = 1 µs, s = 10 V/1 µs = 10⁷ V/s, and the leading resistor loss is

(16/3)(2×10⁻¹⁴ C)^(3/2)(10⁴ Ω × 10⁷ V/s)^(1/2) = 4.77 fJ.

The full formula gives 4.80 fJ. With Vm and Vc held fixed, time-stepping the circuit gives a supply work of 130.6, 95.4 and 84.8 fJ at T = 10 ns, 100 ns and 1 µs. Fitting these three values with a constant plus terms in T^(−1/2) and T^(−1) gives a constant of 80.0 fJ. From 100 ns to 1 µs the linear capacitor's loss falls tenfold, from 0.0705 to 0.00705 fJ, while the ferroelectric's resistor loss falls from 15.4 to 4.8 fJ.

Slow driving is still worth having. With an abrupt square wave that lets the cell settle, each transition draws the charge 2CVm + 2Qr at source voltage Vm, so a cycle costs

4CVm² + 4QrVm = 66.4 fJ + 200 fJ = 266.4 fJ.

At the same Vm, and with this fixed square loop, a slow ramp can save up to 186.4 fJ of this. The other 80 fJ remains.

**Where the energy goes**

A slow source does not imply slow motion inside the material. A dimensionless model shows this: an overdamped coordinate x in a double well, driven by v,

dx/dt = v − x³ + x.

As v rises, the left-hand equilibrium disappears where the slope of x³ − x vanishes, at x = −1/√3, which happens at v = 2/(3√3) ≈ 0.385. There

x³ − x − v = (x + 1/√3)²(x − 2/√3),

so x must travel to 2/√3, a distance of √3, while v hardly changes. With U = x⁴/4 − x²/2, the heat released is the work done by v minus the gain in U:

v·√3 − [U(2/√3) − U(−1/√3)] = 2/3 − (−2/9 + 5/36) = 2/3 + 1/12 = 3/4.

Two snaps per cycle give 3/2. During a snap the speed v − x³ + x peaks at x = 1/√3, where it equals 4/(3√3) ≈ 0.770, whatever the ramp rate in the slow limit. Integrating the equation with v swept between −1 and 1 at rates 10⁻³ and 10⁻⁵ gives losses of 1.567 and 1.503, and peak speeds of 0.790 and 0.771.

For a single well, dx/dt = v − x, the coordinate follows at the ramp rate r. The dissipated power r² acts for a time 4/r per cycle, so the loss is about 4r. It drops from 4.0×10⁻³ to 4.0×10⁻⁵ for the same two rates. The instability separates the two cases: when v itself is swept, the double well cannot follow the source through a sequence of equilibria. This depends on the drive. Through a lossless series spring, dx/dt = K(y − x) − x³ + x with K > 1, there is one stable equilibrium for every y, the snap disappears, and the loss of this single coordinate again falls in proportion to the ramp rate. The square loop offers no such route, since its charge moves only at ±Vc under any drive. A real film usually switches region by region, through nucleation and domain-wall motion, so this single coordinate illustrates how an instability turns work into heat; it does not predict the film's switching path or its Vc.

**Loops that are not square**

Represent the film by independent relays that switch up at Vi + w and down at Vi − w, where Vi is a common imprint voltage and the half-width w varies. If all relays switch, and all hold their state at V = 0, the source work in the two reversals is

W(up) = 2Qr(⟨w⟩ + Vi), W(down) = 2Qr(⟨w⟩ − Vi),

where ⟨w⟩ is the charge-weighted mean. The imprint cancels in the sum, 4Qr⟨w⟩. It makes the two remanent states unequal in free energy, so the work of a single reversal is no longer all heat, but the sum over the cycle still is. For a log-normal spread of 0.20 about a median of 1 V, with Vi = 0.2 V, summing V dq over the relays gives 48.8 fJ and 32.8 fJ, together 81.6 fJ. Using the half-width at zero charge, 1.00 V, instead of ⟨w⟩ = 1.02 V would give 80 fJ, about 2% too little. For a strongly skewed loop, use the measured loop area.

**How slow is too slow for this argument?**

Rate independence is an idealization, since thermal activation lets polarization switch below Vc if you wait. Take independent two-state units with q = Qr·m and

dm/dt = k0e^(aV)(1 − m) − k0e^(−aV)(1 + m).

At V = 0 this gives dm/dt = −2k0m, so the retention time is 1/(2k0). On an upward ramp with negligible back-switching, the unswitched fraction S = (1 − m)/2 obeys dS/dt = −k0e^(aV)S. Since dV = s dt,

S = e^(−y), y = (k0/(as))e^(aV).

Inverting, V = [ln(as/k0) + ln y]/a. The average of ln y with weight e^(−y) is −γ, where γ ≈ 0.577 is Euler's constant. The mean switching voltage replaces Vc, so

W(loop) = 4Qr[ln(as/k0) − γ]/a.

The floor therefore falls logarithmically with T. Requiring ten-year retention and a mean switching voltage of 1 V at T = 1 µs fixes a = 39.5 V⁻¹. The voltage then drops by ln(10)/a = 58 mV per decade of T, and the loop loss is 80, 66 and 52 fJ at 1 µs, 1 ms and 1 s. The reference time is a choice: coercive fields near 1 MV/cm are usually quoted from loops at about 1 kHz, and requiring 1 V at T = 1 ms instead gives a = 32.4 V⁻¹, 71 mV per decade, and 1.21 V and 97 fJ at 1 µs.

In the opposite limit m stays near its equilibrium tanh(aV), which it approaches at the rate 2k0cosh(aV). It lags by

δ = s·a·sech³(aV)/(2k0).

The rising and falling branches are 2δ apart, and ∫ sech³x dx = π/2 over all x, so

W(loop) = Qr ∫ 2δ dV = Qr·πs/(2k0).

This does vanish as 1/T. But at T equal to the ten-year retention time the computed loss is still 12 fJ; at 10⁵ times that it is 0.006 fJ. With this triangular drive, nearly lossless writing in this model needs a cycle far longer than the time for which the cell remembers.

**Beside a real film**

The film values above are rough but ordinary for hafnia-based capacitors; the area and resistance are choices. Real loops are slanted, and their width depends on frequency. In the thermal model, that dependence lowers the floor by 35% between 1 µs and 1 s. Use the loop measured with your own waveform, series resistance, cycle time and amplitude, taking the voltage across the film itself. For a triangular cycle of 10 ns applied directly to the film, the same model would raise the switching voltage by about 0.12 V. In the circuit the rise is smaller, because the series resistance stretches the switching over a longer time. The circuit figures above ignore this rise.

Leakage also limits useful slowness. For an assumed ohmic leakage of 10⁻⁶ A/cm² at 2.5 V, it costs 0.8 fJ per cycle at T = 1 s and reaches 80 fJ at 96 s. The peak field of 2.5 MV/cm lies below a rough breakdown field of 4 MV/cm, which leaves limited room for more drive. For a rough heat capacity of 2.7 J/(cm³ K), the floor would heat the film by about 30 K per cycle if no heat escaped. But with a rough thermal conductivity of 1 W/(m K), heat crosses the film in roughly 0.3 ns (d² times heat capacity over conductivity), so little should build up in the film itself during a microsecond cycle if the electrodes carry it away.

For your driver, slow the ramp until the resistor loss is small beside the loop area. Beyond that, slowing further gains mainly what the loop itself narrows, about 5 fJ per tenfold longer cycle in the thermal model, and with the leakage assumed here even this gain is lost for cycles longer than a few seconds. At a given cycle time, you can also lower the loop loss with a smaller switched charge, which reduces the read signal too, with a narrower loop, or by not cycling cells whose data do not change. The numerical check contains the inputs used here.

Numbers as computed

```
film thickness: 10 nm
cell area: 0.10 um2
remanent polarization: 20 uC/cm2
coercive field: 1.0 MV/cm
relative permittivity: 30
series resistance: 10 kohm
peak drive voltage: 2.5 V
remanent charge Qr: 20.00 fC
coercive voltage Vc: 1.00 V
linear capacitance C: 2.656 fF
time constant RC: 26.56 ps
floor 4 Qr Vc per cycle: 80.00 fJ
floor per volume 4 Pr Ec: 80.0 J/cm3
T=10 ns: simulated supply work 130.588 fJ
T=10 ns: resistor loss formula 50.588 fJ
T=100 ns: simulated supply work 95.370 fJ
T=100 ns: resistor loss formula 15.370 fJ
T=1000 ns: simulated supply work 84.799 fJ
T=1000 ns: resistor loss formula 4.799 fJ
T=1 us: leading resistor loss 4.770 fJ
T=1 ms: resistor loss formula 0.151 fJ
simulated work extrapolated to infinite T: 80.00 fJ
linear capacitor, T=100 ns, simulated: 0.0705 fJ
linear capacitor, T=100 ns, formula: 0.0705 fJ
linear capacitor, T=1 us, formula: 0.00705 fJ
abrupt drive, simulated: 266.41 fJ
abrupt drive, linear part 4 C Vm^2: 66.41 fJ
largest saving by slow drive: 186.41 fJ
ramp 1e-03: double-well loss 1.5675, peak speed 0.7893 (no unit)
ramp 1e-03: single-well loss 3.997e-03 (no unit)
ramp 1e-05: double-well loss 1.5031, peak speed 0.7703 (no unit)
ramp 1e-05: single-well loss 4.000e-05 (no unit)
relays: log-width spread 0.20 (no unit), imprint 0.20 V
relays: mean half-width 1.0202 V, crossing 1.0000 V
relays: work of up reversal 48.81 fJ
relays: work of down reversal 32.81 fJ
relays: loop area 81.61 fJ
thermal model: retention time 10 years
thermal model: a = 39.48 1/V
thermal model: charge moved per unit at 300 K 2.04 e
thermal model: Vc drop per decade of T 58.3 mV
thermal model: T=1e-06 s, loop loss 80.00 fJ
thermal model: T=1e-03 s, loop loss 66.00 fJ
thermal model: T=1e+00 s, loop loss 52.00 fJ
thermal model: T=retention, loop loss 12.35 fJ
thermal model: T=1e5 retention, loss 0.00628 fJ
leakage density at peak (rough): 1e-06 A/cm2
leakage loss at T=1 s: 0.833 fJ
cycle time where leakage equals floor: 96 s
peak field 2.5, rough breakdown 4.0 MV/cm
heating per cycle if no heat escaped: 29.6 K
heat diffusion time across film: 0.27 ns
```
